\section*{Series permeation law for a multilayer diffusion barrier}

A copper source lies against one face of a stack of $n$ barrier layers, and a perfect sink lies against the other face. Layer $i$ has thickness $L_i$, diffusion coefficient $D_i$ and solubility $S_i$. The steady copper flux through the stack is
\begin{equation}
J=\frac{a_0}{\displaystyle\sum_{i=1}^{n}\frac{L_i}{D_iS_i}},
\label{eq:law}
\end{equation}
where $a_0$ is the copper activity at the source face. The derivation below turns each layer into a resistance to an activity difference and adds the resistances.

\subsection*{Premises and conventions}

The coordinate $x$ runs from the source face, $x=0$, to the exit face, $x=L=\sum_i L_i$. Layers are numbered from the source. The interface between layers $i$ and $i+1$ is at $x_i=L_1+\dots+L_i$, with $x_0=0$ and $x_n=L$. The flux $J$ counts copper atoms per unit area and time and is positive towards the exit. The concentration $C_i$ counts copper atoms per unit volume of layer $i$.

The activity $a$ is defined through the chemical potential $\mu$ of copper,
\begin{equation}
\mu=\mu^\circ+k_BT\ln a ,
\label{eq:mu}
\end{equation}
where $\mu^\circ$ is the chemical potential of pure solid copper at the same temperature and pressure. This one reference state serves for all layers. Pure copper therefore has $a=1$, and $a$ has no unit.

The premises are these.
\begin{enumerate}
\item Transport is one-dimensional and isothermal. In each layer it obeys Fick's first law with a constant $D_i$.
\item Each layer is uniform and obeys $C_i=S_ia$ with a constant $S_i$. Since $a$ has no unit, $S_i$ is a concentration: the one that layer $i$ would hold in equilibrium with pure copper.
\item Copper is neither consumed nor released by reactions or traps, inside the layers or at the interfaces.
\item The two sides of every interface are in local equilibrium with each other.
\item The source holds $a(0)=a_0>0$, and the sink holds $a(L)=0$.
\item The stack is in a steady state, and its layers keep their thicknesses.
\end{enumerate}

\subsection*{Step 1: write Fick's law in terms of activity}

Inside layer $i$, Fick's first law reads
\begin{equation}
J_i=-D_i\frac{dC_i}{dx}.
\end{equation}
Insert $C_i=S_ia$. Because $S_i$ is constant within the layer, it comes out of the derivative:
\begin{equation}
J_i=-D_iS_i\frac{da}{dx}.
\label{eq:fick}
\end{equation}
The product
\begin{equation}
P_i=D_iS_i
\end{equation}
is the permeability of layer $i$. It contains how fast copper atoms move and how many of them the layer holds at a given activity.

\subsection*{Step 2: show that one flux passes through all layers}

Conservation of copper inside a layer gives
\begin{equation}
\frac{\partial C_i}{\partial t}=-\frac{\partial J_i}{\partial x}.
\end{equation}
In the steady state the left side is zero, so $J_i$ does not vary with $x$ inside the layer.

Now take a thin slab that encloses the interface at $x_i$. Atoms enter it at the rate $J_i$ per unit area and leave it at the rate $J_{i+1}$. The slab neither stores, consumes nor releases copper, hence
\begin{equation}
J_i=J_{i+1}.
\end{equation}
Applied to each interface in turn, this gives a single flux $J$ for the whole stack.

\subsection*{Step 3: show that activity is continuous}

Move $dN$ copper atoms across an interface from layer $i$ to layer $i+1$ at fixed temperature and pressure. The Gibbs energy changes by
\begin{equation}
dG=(\mu_{i+1}-\mu_i)\,dN .
\end{equation}
Local equilibrium requires $dG=0$ for either sign of $dN$, so $\mu_i=\mu_{i+1}$. Both sides have the same $\mu^\circ$ in \eqref{eq:mu}, and therefore
\begin{equation}
a(x_i^-)=a(x_i^+)\equiv a_i .
\end{equation}
The concentrations on the two sides are $S_ia_i$ and $S_{i+1}a_i$. Their ratio is
\begin{equation}
\frac{C_{i+1}(x_i^+)}{C_i(x_i^-)}=\frac{S_{i+1}}{S_i}.
\label{eq:jump}
\end{equation}
Concentration thus jumps wherever the solubilities differ. Activity does not jump, which is why the drops across successive layers can be added in terms of activity.

\subsection*{Step 4: find the activity drop across one layer}

With $J$ and $P_i$ constant, \eqref{eq:fick} integrates across layer $i$ to
\begin{equation}
a_{i-1}-a_i=\int_{x_{i-1}}^{x_i}\frac{J}{D_iS_i}\,dx=J\,\frac{L_i}{D_iS_i}.
\label{eq:drop}
\end{equation}
Define the permeation resistance of the layer and of the stack by
\begin{equation}
R_i=\frac{L_i}{D_iS_i},\qquad R=\sum_{i=1}^{n}R_i .
\end{equation}
Then $a_{i-1}-a_i=JR_i$. This has the form of Ohm's law, with activity difference in the place of voltage and atom flux in the place of current.

\subsection*{Step 5: add the drops}

Sum \eqref{eq:drop} over all layers. Each interior activity appears once with a plus sign and once with a minus sign, and cancels:
\begin{equation}
\sum_{i=1}^{n}(a_{i-1}-a_i)=a_0-a_n=JR .
\end{equation}
The perfect sink sets $a_n=0$. Division by $R$ gives $J=a_0/R$, which is \eqref{eq:law}.

The interior activities follow by stopping the sum at interface $k$:
\begin{equation}
a_k=a_0\left(1-\frac{R_1+\dots+R_k}{R}\right).
\label{eq:ak}
\end{equation}
Joined by straight lines in $x$, these values form a profile that satisfies Fick's law, flux continuity, activity continuity and both boundary conditions. A steady state therefore exists, and the summation shows that its flux can have no other value.

\subsection*{Step 6: exchange the layers}

Reordering the stack permutes the terms of $R$. A finite sum does not depend on the order of its terms, so $R$ and the steady flux stay the same. This uses the premise that each layer carries its own $L_i$, $D_i$ and $S_i$ to its new position.

The amount of copper stored in the stack can change. The activity is linear within a layer, so its mean there is $(a_{i-1}+a_i)/2$, and the stored copper per unit area is
\begin{equation}
M=\sum_{i=1}^{n}S_iL_i\,\frac{a_{i-1}+a_i}{2}.
\end{equation}
For two layers with layer 1 at the source, the interface activity is $a_0R_2/R$, and
\begin{equation}
M_{12}=\frac{a_0}{2R}\left[S_1L_1(R_1+2R_2)+S_2L_2R_2\right].
\label{eq:m12}
\end{equation}
Exchanging the labels gives the other order,
\begin{equation}
M_{21}=\frac{a_0}{2R}\left[S_2L_2(R_2+2R_1)+S_1L_1R_1\right].
\label{eq:m21}
\end{equation}
Subtract the first from the second and insert $R_i=L_i/(D_iS_i)$:
\begin{equation}
M_{21}-M_{12}=\frac{a_0}{R}\left(S_2L_2R_1-S_1L_1R_2\right)
=\frac{a_0L_1L_2}{R}\left(\frac{S_2}{D_1S_1}-\frac{S_1}{D_2S_2}\right).
\end{equation}
The two inventories agree when $D_1S_1^2=D_2S_2^2$ and differ otherwise. Equal steady flux does not imply equal copper content.

\subsection*{Why constant solubility matters for the order}

A counterexample shows what the second premise does. Let layer A obey $C=S(a+a^2)$ with constant $D$, and let layer B obey the linear law with constant $D_B$ and $S_B$. Choose the thicknesses so that $L_A/(DS)=L_B/(D_BS_B)=r$, and set $a_0=1$. In layer A, Fick's law becomes
\begin{equation}
J=-DS(1+2a)\frac{da}{dx}.
\end{equation}
Let $m$ be the activity at the interface. With A at the source, integration over each layer gives
\begin{equation}
Jr=\int_m^1(1+2a)\,da=2-m-m^2,\qquad Jr=m .
\end{equation}
Hence $m^2+2m-2=0$, whose positive root gives $Jr=\sqrt3-1$. With B at the source,
\begin{equation}
Jr=1-m,\qquad Jr=\int_0^m(1+2a)\,da=m+m^2 .
\end{equation}
Now $m^2+2m-1=0$, so $m=\sqrt2-1$ and $Jr=2-\sqrt2$. The first flux is the larger one. Here the permeability of A depends on the local activity, so its resistance depends on its position. With constant $D_i$ and $S_i$ that dependence is absent.

\subsection*{Thickness and temperature}

Let $f_i=R_i/R$ be the share of layer $i$ in the total resistance. By \eqref{eq:drop}, it is also that layer's share of the total activity drop. Since $R_i$ is proportional to $L_i$,
\begin{equation}
\frac{\partial\ln J}{\partial\ln L_i}=-\frac{L_i}{R}\frac{\partial R}{\partial L_i}=-f_i .
\end{equation}
Doubling $L_i$ raises $R$ to $R(1+f_i)$ and divides the flux by $1+f_i$. Added thickness therefore lowers the flux most, per relative change, in the layer with the largest $f_i$.

For the temperature dependence, add the model laws
\begin{equation}
D_i=D_i^0e^{-Q_i/k_BT},\qquad S_i=N_ie^{-H_i/k_BT},
\label{eq:arr}
\end{equation}
with constant $D_i^0$, $N_i$, $Q_i$ and $H_i$. Here $Q_i$ is the migration energy and $H_i$ the solution energy relative to pure copper. With $\beta=1/(k_BT)$ and $E_i=Q_i+H_i$,
\begin{equation}
R_i=\frac{L_i}{D_i^0N_i}e^{\beta E_i},\qquad \frac{dR_i}{d\beta}=E_iR_i .
\end{equation}
At fixed $a_0$ and fixed thicknesses, the apparent activation energy of the flux is
\begin{equation}
E_{\mathrm{app}}=-\frac{d\ln J}{d\beta}=\frac{1}{R}\sum_{i=1}^{n}E_iR_i=\sum_{i=1}^{n}f_iE_i .
\label{eq:eapp}
\end{equation}
The shares are positive and add up to one, so $E_{\mathrm{app}}$ lies between the smallest and the largest $E_i$.

\subsection*{Numerical illustration: Cu through a TiN/Ti bilayer}

Take a model stack in the order Cu source, TiN layer, Ti layer, perfect sink, at 750 K. The source is pure copper, so $a_0=1$. The TiN layer is 10 nm thick and the Ti layer 15 nm. All transport parameters are assumed: for both layers $D_i^0$ is 10⁻⁵ cm$^2$\,s$^{-1}$ and $N_i$ is 5 × 10²² cm$^{-3}$, and the energies are those in the first two rows of the table. The results belong to this model and are not measured properties of TiN or Ti. The remaining rows follow from \eqref{eq:arr} and the definitions of $R_i$ and $f_i$.

\begin{center}
\begin{tabular}{lll}
\hline
Quantity & TiN layer & Ti layer\\
\hline
$Q_i$ (eV), assumed & 1.5 & 1.6\\
$H_i$ (eV), assumed & 0.5 & 0.3\\
$D_i$ (cm$^2$\,s$^{-1}$) & 8.33 × 10⁻¹⁶ & 1.77 × 10⁻¹⁶\\
$S_i$ (cm$^{-3}$) & 2.18 × 10¹⁹ & 4.82 × 10²⁰\\
$R_i$ (cm$^2$\,s) & 5.50 × 10⁻¹¹ & 1.76 × 10⁻¹¹\\
$f_i$ & 0.758 & 0.242\\
\hline
\end{tabular}
\end{center}

The Ti layer is thicker and has the smaller diffusion coefficient, yet the TiN layer has the larger resistance. Its lower solubility outweighs its faster diffusion and smaller thickness. A ranking by $L_i/D_i$ would have picked the wrong layer.

The total resistance is 7.26 × 10⁻¹¹ cm$^2$\,s, and \eqref{eq:law} gives a steady flux of 1.38 × 10¹⁰ cm$^{-2}$\,s$^{-1}$.

By \eqref{eq:ak}, the activity at the TiN/Ti interface is 0.242. The copper concentration there is 5.28 × 10¹⁸ cm$^{-3}$ on the TiN side and 1.17 × 10²⁰ cm$^{-3}$ on the Ti side. Copper thus crosses the interface from the lower to the higher concentration, while its activity falls throughout both layers.

Doubling the TiN thickness would reduce the flux to 7.84 × 10⁹ cm$^{-2}$\,s$^{-1}$. Doubling the Ti thickness instead would reduce it to 1.11 × 10¹⁰ cm$^{-2}$\,s$^{-1}$. The apparent activation energy from \eqref{eq:eapp} is 1.98 eV.

With the Ti layer at the source, the steady flux is again 1.38 × 10¹⁰ cm$^{-2}$\,s$^{-1}$. The stored copper, from \eqref{eq:m12} and \eqref{eq:m21}, rises from 1.01 × 10¹⁴ cm$^{-2}$ with TiN at the source to 6.44 × 10¹⁴ cm$^{-2}$ with Ti at the source.